# Coupling factor of a piezoelectric bimorph: a free beam is not stress free

With the field taken uniform in each layer, a symmetric bimorph in pure bending has the coupling factor $k_\mathrm{eff}^2=3k_{31}^2/(4-k_{31}^2)$, where $k_{31}$ is the transverse coupling factor of its material. This page first follows a **wrong attempt**, which arrives at $k_\mathrm{eff}^2=k_{31}^2$. It then locates the faulty line, mends the derivation and sizes the error for a model AlN cantilever.

## Model and conventions

The cantilever has length $L$ along $x$ (axis 1) and width $b$, and is clamped at $x=0$. It consists of two identical layers of thickness $h$, bonded at $z=0$ and both polarised along $+z$ (axis 3). The centre electrode is at potential $V$, and the electrodes at $z=\pm h$ are grounded. The premises are:

1. The layers are linear, lossless insulators. Loading is quasi-static and deflections are small.
2. The axial stress $T$, positive in tension, is the sole stress component. The electrodes have neither thickness nor stiffness.
3. Plane sections stay plane across both layers, so the axial strain is $S=S_0+\kappa z$. The curvature is $\kappa=-w''$, with $w$ the deflection along $+z$.
4. The field is uniform in each layer and has no fringe: $E=+V/h$ in the upper layer and $E=-V/h$ in the lower one.
5. The mechanical load, if any, is a couple at the tip. The axial force is then zero, and the bending moment $M=b\int Tz\,dz$ is the same at every section.

The constitutive equations for the strain and the electric displacement $D$ are

$$S=\frac{T}{Y}+dE,\qquad D=dT+\varepsilon E. \tag{1}$$

Here $Y=1/s_{11}^E$ is Young's modulus at constant field, $d=d_{31}$ is the piezoelectric coefficient, and $\varepsilon=\varepsilon_{33}^T$ is the permittivity at constant stress. We define

$$k_{31}^2=\frac{Yd^2}{\varepsilon},\qquad C_0=\frac{2bL\varepsilon}{h}, \tag{2}$$

and take $0<k_{31}^2<1$. The capacitance $C_0$ is that of two stress-free layers connected in parallel.

Since $E$ is odd in $z$, the axial force is $b\int T\,dz=2bhYS_0$, and premise 5 sets $S_0=0$. The stress is therefore

$$T=Y(\kappa z-dE). \tag{3}$$

Both $T$ and $D$ are odd in $z$, so it suffices to work in the upper layer. With a bar denoting the average over $0<z<h$, we take the charge on the centre electrode to be

$$Q=2bL\,\overline{D}=C_0V+2bLd\,\overline{T}. \tag{4}$$

The beam is called *free* when $M=0$ and *blocked* when a tip couple holds $\kappa$ at zero. The ratios $Q/V$ in these two states are $C_\mathrm{f}$ and $C_\mathrm{b}$.

The coupling factor is defined by a cycle. Charging the free beam to $V$ takes the energy $\tfrac12C_\mathrm{f}V^2$. Discharging it with the curvature held fixed returns $\tfrac12C_\mathrm{b}V^2$. The remainder, $W=\tfrac12(C_\mathrm{f}-C_\mathrm{b})V^2$, is delivered as mechanical work when the beam relaxes against a load with its electrodes shorted. The converted fraction is

$$k_\mathrm{eff}^2=\frac{C_\mathrm{f}-C_\mathrm{b}}{C_\mathrm{f}}. \tag{5}$$

## The wrong attempt

> **Wrong derivation. Do not use its result.**
>
> **Line A.** In the blocked beam $\kappa=0$, so the upper layer carries the stress $T=-YdV/h$. Equation (4) gives $C_\mathrm{b}=C_0(1-k_{31}^2)$.
>
> **Line B.** Nothing pushes on the free beam, so $T=0$ at every point.
>
> **Line C.** With $T=0$, equation (4) gives $C_\mathrm{f}=C_0$.
>
> **Line D.** Equation (5) then gives
>
> $$k_\mathrm{eff}^2=\frac{C_0-C_0(1-k_{31}^2)}{C_0}=k_{31}^2\qquad\text{(wrong)}.$$

## The symptom

The attempt never computes the shape of the free beam, and asking for that shape exposes it. With $T=0$, equation (1) gives the strain $+dV/h$ throughout the upper layer and $-dV/h$ throughout the lower one. The strain jumps by $2dV/h$ at the bond. Integrated from the clamp, this jump puts the two bonded faces out of register at the tip by

$$\Delta u=\frac{2|dV|L}{h}.$$

Bonded faces cannot slide, and no choice of $\kappa$ turns the continuous ramp $\kappa z$ into a step. The state assumed in the attempt is one in which two loose layers change length separately and neither bends.

Weakening the claim does not save the answer. By equation (4), $C_\mathrm{f}=C_0$ requires no more than $\overline{T}=0$. Equation (3) meets this condition at the curvature $\kappa=2dV/h^2$, where the bending moment is

$$M=2b\int_0^h\frac{YdV}{h}\left(\frac{2z}{h}-1\right)z\,dz=\frac13\,bYdhV.$$

This is one third of the blocking moment in magnitude, as equation (6) below shows. A bonded bimorph thus has $Q/V=C_0$ when a couple of this size acts on its tip, and such a beam is not free.

## The faulty line

**Line B is the faulty one.** Line A follows from the premises, and lines C and D follow from line B. The absence of a load fixes two integrals over the section:

$$\int_{-h}^{h}T\,dz=0,\qquad \int_{-h}^{h}Tz\,dz=0.$$

These conditions do not make the integrand vanish. By equation (1), the stress vanishes at every point if and only if the strain equals $dE(z)$ at every point. Under premise 3 this requires $dE(z)$ to be a linear function of $z$ across the whole section. A single layer in a uniform field meets that requirement. In the bimorph $dE(z)$ is a step, so any nonzero voltage leaves stress in the beam, whatever its curvature.

## The mended derivation

### Moment and charge

We keep $\kappa$ as an unknown and let the moment condition determine it. Inserting equation (3) in the definition of $M$ gives

$$M=2b\int_0^hY\left(\kappa z-\frac{dV}{h}\right)z\,dz=\frac23\,bYh^3\kappa-bYdhV. \tag{6}$$

The mean stress in the upper layer is $\overline{T}=Y(\kappa h/2-dV/h)$, so equation (4) becomes

$$Q=C_0(1-k_{31}^2)V+bYdhL\,\kappa. \tag{7}$$

In terms of the tip rotation $\theta=\kappa L$, which is the displacement conjugate to $M$, these two equations read

$$M=K\theta-\Gamma V,\qquad Q=\Gamma\theta+C_0(1-k_{31}^2)V, \tag{8}$$

with the short-circuit stiffness $K=2bYh^3/(3L)$ and the transduction coefficient $\Gamma=bYdh$. The same $\Gamma$ appears in both, so $M\,d\theta+V\,dQ$ is the differential of a stored energy, as the cycle behind equation (5) requires.

### Blocked and free states

Setting $\kappa=0$ in equation (7) confirms line A:

$$C_\mathrm{b}=C_0(1-k_{31}^2). \tag{9}$$

Setting $M=0$ in equation (6) gives the free curvature and, with $w=w'=0$ at the clamp, the tip deflection:

$$\kappa_\mathrm{f}=\frac{3dV}{2h^2},\qquad w(L)=-\frac{3dVL^2}{4h^2}.$$

The stress in the upper layer of the free beam is then

$$T(z)=T_0\left(\frac{3z}{2h}-1\right),\qquad T_0=\frac{YdV}{h}. \tag{10}$$

It runs from $-T_0$ at the bond to $+T_0/2$ at the outer face and passes through zero at $z=2h/3$. Its moment vanishes, but its mean is $\overline{T}=-T_0/4$. This mean is the term that line B dropped from equation (4). Restoring it gives

$$C_\mathrm{f}=C_0-\frac{bLYd^2}{2h}=C_0\left(1-\frac{k_{31}^2}{4}\right). \tag{11}$$

The difference of the two capacitances is $C_\mathrm{f}-C_\mathrm{b}=\tfrac34k_{31}^2C_0$, which equals $\Gamma^2/K$. Equation (5) now yields

$$\boxed{k_\mathrm{eff}^2=\frac{3k_{31}^2}{4-k_{31}^2}} \tag{12}$$

### Where the missing quarter is

The stress of equation (10) holds the elastic energy

$$U=2bL\int_0^h\frac{T^2}{2Y}\,dz=\frac18\,k_{31}^2C_0V^2.$$

The attempt predicts the work $\tfrac12k_{31}^2C_0V^2$ per cycle, and the mended derivation gives $\tfrac38k_{31}^2C_0V^2$. Their difference is $U$. The attempt therefore counts as deliverable work the energy of a stress that has no resultant moment and cannot drive a load at the tip.

### The effect of the uniform-field premise

Under premise 4, $D$ varies across a bent layer, whereas Gauss's law for a charge-free layer with its field along $z$ makes $D$ independent of $z$. To size this premise we replace it by Gauss's law and the condition $\int_0^hE\,dz=V$. Equations (1) and (3) give $D=Yd\kappa z+\varepsilon(1-k_{31}^2)E$, so in the upper layer

$$E=\frac{V}{h}-\frac{Yd\kappa}{\varepsilon(1-k_{31}^2)}\left(z-\frac h2\right).$$

The added term averages to zero, which leaves equation (7), $\Gamma$ and $C_\mathrm{b}$ unchanged. In the moment it multiplies $K$ by $1+k_{31}^2/[4(1-k_{31}^2)]$. Using this stiffness in $C_\mathrm{f}=C_\mathrm{b}+\Gamma^2/K$ gives

$$C_\mathrm{f}=C_0\,\frac{4(1-k_{31}^2)}{4-3k_{31}^2},\qquad k_\mathrm{eff}^2=\frac34\,k_{31}^2. \tag{13}$$

This coupling factor is that of equation (12) multiplied by $1-k_{31}^2/4$. The two agree to first order in $k_{31}^2$, and the factor $3/4$ is present in both.

## Size of the error in a model AlN cantilever

We take wurtzite AlN with its $c$ axis along $z$. The compiled stiffnesses (Oses 2018) are $c_{11}$ = 410.5 GPa, $c_{12}$ = 148.5 GPa, $c_{13}$ = 98.9 GPa and $c_{33}$ = 388.5 GPa, which we treat as constant-field values. Inverting the block of the stiffness matrix that links normal stresses to normal strains gives

$$Y=\frac{(c_{11}-c_{12})\left[c_{33}(c_{11}+c_{12})-2c_{13}^2\right]}{c_{11}c_{33}-c_{13}^2},$$

or $Y$ = 346 GPa. The compiled static dielectric constant along $c$ is 9.21 (Feneberg 2013), which we treat as the constant-stress value $\varepsilon/\varepsilon_0$.

The piezoelectric coefficient is an assumed parameter, $d$ = −2 pm/V. The dimensions are assumed as well: $L$ = 200 µm, $b$ = 10 µm and $h$ = 1 µm. The results below are therefore those of the model. Equation (2) gives $k_{31}^2$ = 0.0170 and $C_0$ = 326.2 fF, and we drive the beam at $V$ = 10 V.

| Quantity | Wrong attempt | Mended | Excess of the wrong value |
|---|---|---|---|
| $C_\mathrm{b}$ (fF) | 320.7 | 320.7 | none |
| $C_\mathrm{f}$ (fF) | 326.2 | 324.8 | 0.43 % |
| $C_\mathrm{f}-C_\mathrm{b}$ (fF) | 5.53 | 4.15 | 33.3 % |
| Work per cycle $W$ (fJ) | 277 | 208 | 33.3 % |
| $k_\mathrm{eff}^2$ | 0.0170 | 0.0128 | 32.8 % |
| $k_\mathrm{eff}$ | 0.130 | 0.113 | 15.2 % |

The free beam that line B calls stress free carries, in its upper layer, a tension of 6.92 MPa at the bond and a compression of 3.46 MPa at the outer face. Its tip rises by 600 nm. The state assumed in the attempt would instead need the bonded faces to slide by 8 nm at the tip.

The free capacitance is wrong by less than one percent, yet $k_\mathrm{eff}^2$ is wrong by nearly a third. The reason is that equation (5) depends on the difference of two close capacitances, and the attempt overstates that difference by the factor $4/3$ for any $k_{31}$. The ratio of the wrong to the mended $k_\mathrm{eff}^2$ is

$$\frac{k_{31}^2}{3k_{31}^2/(4-k_{31}^2)}=\frac{4-k_{31}^2}{3},$$

which is independent of the dimensions and tends to $4/3$ for weak coupling. By comparison, replacing the uniform field by Gauss's law, as in equation (13), lowers $k_\mathrm{eff}^2$ by 0.42 %.

The slip also carries over to the extraction of $d$ from the two capacitances. Solving equation (12) for the material's coupling factor gives

$$k_{31}^2=\frac{4k_\mathrm{eff}^2}{3+k_\mathrm{eff}^2}.$$

Setting $k_{31}^2=k_\mathrm{eff}^2$ instead, with $Y$ and $\varepsilon$ known, returns $|d|$ multiplied by $\sqrt{3/(4-k_{31}^2)}$. For the model cantilever this is 1.74 pm/V in place of the assumed 2 pm/V, too low by 13.2 %.